**Second-order spin-orbit lowering of a closed-shell singlet**

The program tests $E^{(2)}=-\sum_T|\langle T|V|S_0\rangle|^2/(E_T-E_0)$ and its orbital form $-\frac12\sum_{iak}|h_{k,ai}|^2/\Delta_{ia}$. Here $V=\sum_k h_ks_k$ is the spin-orbit operator, $S_0$ the singlet ground state, $T$ a triplet, and $\Delta_{ia}$ the triplet energy for excitation from orbital $i$ to orbital $a$. In an interacting four-electron model it asserts that the first-order energy vanishes, that only triplets couple to $S_0$, and that the triplet sum agrees with the curvature of the diagonalized energy; both give −0.075422 in model units. The orbital formula is tested separately against filled spin-orbitals of independent electrons. Doubling $V$ multiplies the splitting of an orbitally nondegenerate triplet by 4.000 for imaginary $h_k$, but by 2.000 when $h_k$ has a real part. For the thallium(I) model, with rough parameters, the second-order valence lowering is 14.07 meV and full diagonalization in the active space gives 15.13 meV. The program also asserts the third-order term, the leading triplet weight and the linear splitting of equivalent triplets. The printed sizes of neglected effects are estimates, and they show that the inner-shell contribution can exceed the valence lowering.

## Numerical check

```python
# RESULT UNDER TEST
# A closed-shell singlet S0 has no first-order spin-orbit energy. Its second-order
# energy is E2 = -sum_T |<T|V|S0>|^2/(E_T-E_0), with triplets T only. For a closed-shell
# determinant E2 = -(1/2) sum_{i,a,k} |<a|h_k|i>|^2 / Delta_ia.
# V = sum_k h_k s_k : spin-orbit operator, h_k imaginary Hermitian in real orbitals
# i, a : occupied and empty orbitals; Delta_ia : triplet excitation energy
# zeta : spin-orbit constant of the Tl 6p shell; weights : 6p share of an orbital
# An orbitally nondegenerate triplet splits only in second order in V.
import numpy as np
from scipy import constants as const

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1.0, -1.0
ang_mom = -1j * levi          # (l_k)_ab for real p orbitals x, y, z


def excitation_operators(norb, nelec):
    """Matrices of a+_{p s} a_{q t} in the space of nelec electrons."""
    nmode = 2 * norb
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    annih = []
    for m in range(nmode):
        mat = np.eye(1)
        for j in range(nmode):
            factor = np.diag([1.0, -1.0]) if j < m else (lower if j == m else np.eye(2))
            mat = np.kron(mat, factor)
        annih.append(mat)
    keep = [n for n in range(2 ** nmode) if bin(n).count("1") == nelec]
    dim = len(keep)
    ops = np.zeros((norb, 2, norb, 2, dim, dim))
    for m in range(nmode):
        for n in range(nmode):
            full = annih[m].T @ annih[n]
            ops[m // 2, m % 2, n // 2, n % 2] = full[np.ix_(keep, keep)]
    return ops


def spin_vector_operator(h, ops):
    """sum_k h_k s_k for orbital matrices h[k]."""
    coeff = 0.5 * np.einsum('kpq,kst->psqt', h, sigma)
    return np.tensordot(coeff, ops, axes=4)


def total_spin_squared(ops):
    norb = ops.shape[0]
    result = 0
    for k in range(3):
        h = np.zeros((3, norb, norb))
        h[k] = np.eye(norb)
        s = spin_vector_operator(h, ops)
        result = result + s @ s
    return result


def ground(h0, v, lam):
    return np.linalg.eigvalsh(h0 + lam * v)[0]


def spread(h0, v, lam, first, count):
    e = np.linalg.eigvalsh(h0 + lam * v)
    return e[first + count - 1] - e[first]


# ---------- general interacting model: four electrons, four orbitals ----------
rng = np.random.default_rng(7)
ops4 = excitation_operators(4, 4)
E = np.einsum('psqsij->pqij', ops4)
orb_e = np.array([-3.0, -1.7, 1.0, 2.3])
H_gen = sum(orb_e[p] * E[p, p] for p in range(4))
factors = 0.2 * rng.normal(size=(3, 4, 4))
factors = (factors + factors.transpose(0, 2, 1)) / 2
eri = np.einsum('mpq,mrs->pqrs', factors, factors)
for p in range(4):
    for q in range(4):
        for r in range(4):
            for s in range(4):
                term = E[p, q] @ E[r, s]
                if q == r:
                    term = term - E[p, s]
                H_gen = H_gen + 0.5 * eri[p, q, r, s] * term
rand = 0.4 * rng.normal(size=(3, 4, 4))
h_imag = 1j * (rand - rand.transpose(0, 2, 1)) / 2
h_mixed = h_imag + (rand + rand.transpose(0, 2, 1)) / 2
V_imag = spin_vector_operator(h_imag, ops4)
V_mixed = spin_vector_operator(h_mixed, ops4)
en, vec = np.linalg.eigh(H_gen)
S2 = total_spin_squared(ops4)
spin2 = np.real(np.einsum('in,ij,jn->n', vec.conj(), S2, vec))
assert abs(spin2[0]) < 1e-8
for V in (V_imag, V_mixed):
    assert abs(vec[:, 0].conj() @ V @ vec[:, 0]) < 1e-10
coup = np.abs(vec.conj().T @ V_imag @ vec[:, 0]) ** 2
trip = np.abs(spin2 - 2) < 1e-6
assert coup[~trip].sum() < 1e-16 and coup[trip].sum() > 1e-3
E2_sum = -np.sum(coup[trip] / (en[trip] - en[0]))
step = 2e-3
E2_curv = (ground(H_gen, V_imag, step) + ground(H_gen, V_imag, -step)
           - 2 * en[0]) / (2 * step ** 2)
assert abs(E2_sum / E2_curv - 1) < 1e-4

# quenching: quadratic splitting for imaginary h, linear when h has a real part
first_trip = int(np.argmax(trip))
ratio_imag = (spread(H_gen, V_imag, 2e-3, first_trip, 3)
              / spread(H_gen, V_imag, 1e-3, first_trip, 3))
ratio_mixed = (spread(H_gen, V_mixed, 2e-3, first_trip, 3)
               / spread(H_gen, V_mixed, 1e-3, first_trip, 3))
assert abs(ratio_imag - 4) < 0.2 and abs(ratio_mixed - 2) < 0.1

# orbital formula against filled spin-orbitals of independent electrons
one_body = np.kron(np.diag(orb_e), np.eye(2))
so_body = 0.5 * sum(np.kron(h_imag[k], sigma[k]) for k in range(3))


def filled(lam):
    return np.linalg.eigvalsh(one_body + lam * so_body)[:4].sum()


E2_orb = -0.5 * sum(abs(h_imag[k, a, i]) ** 2 / (orb_e[a] - orb_e[i])
                    for k in range(3) for i in (0, 1) for a in (2, 3))
E2_fill = (filled(step) + filled(-step) - 2 * filled(0)) / (2 * step ** 2)
assert abs(E2_orb / E2_fill - 1) < 1e-4

# ---------- thallium(I) beta-diketonate: rough parameters, eV ----------
# zeta is the neutral-atom value; it is larger for Tl(I)
zeta = 0.65
w_pair, w_empty = 0.15, 0.95
gap_x, gap_y = 4.0, 4.6
exch = 0.4
temp = 400.0
ops3 = excitation_operators(3, 2)
number = [ops3[p, 0, p, 0] + ops3[p, 1, p, 1] for p in range(3)]
local_spin = [[0.5 * np.tensordot(sigma[k], ops3[p, :, p, :], axes=2)
               for k in range(3)] for p in range(3)]


def spin_free(dx, dy, pair_hop=0.0):
    """Orbitals x, y empty, z doubly filled; dx, dy are triplet energies."""
    h = (dx + exch) * number[0] + (dy + exch) * number[1]
    for p in range(3):
        for q in range(p):
            dot = sum(local_spin[p][k] @ local_spin[q][k] for k in range(3))
            h = h - exch * (2 * dot + 0.5 * number[p] @ number[q])
        for q in range(3):
            if p != q:
                h = h + pair_hop * ops3[p, 0, q, 0] @ ops3[p, 1, q, 1]
    return h


weights = np.array([w_empty, w_empty, w_pair])
h_tl = zeta * ang_mom * np.sqrt(np.outer(weights, weights))
V_tl = spin_vector_operator(h_tl, ops3)
H_tl = spin_free(gap_x, gap_y)
e_tl, v_tl = np.linalg.eigh(H_tl)
S0 = v_tl[:, 0]
assert abs(e_tl[0]) < 1e-10
assert np.allclose(e_tl[1:4], gap_x) and np.allclose(e_tl[4:7], gap_y)

# couplings of the Cartesian triplets, from explicit many-electron states
table = np.zeros((2, 3))
for a in (0, 1):
    for k in range(3):
        T = np.tensordot(sigma[k], ops3[a, :, 2, :], axes=2) @ S0 / np.sqrt(2)
        assert abs(np.vdot(T, T) - 1) < 1e-10
        table[a, k] = abs(np.vdot(T, V_tl @ S0))
g = zeta * np.sqrt(w_pair * w_empty / 2)
assert np.allclose(table, [[0, g, 0], [g, 0, 0]], atol=1e-10)

E2_x, E2_y = -g ** 2 / gap_x, -g ** 2 / gap_y
E2 = E2_x + E2_y
E3 = -g ** 2 * zeta * w_empty / (gap_x * gap_y)
lam = 0.05
up, down = ground(H_tl, V_tl, lam), ground(H_tl, V_tl, -lam)
assert abs((up + down) / (2 * lam ** 2) / E2 - 1) < 1e-3
assert abs((up - down) / (2 * lam ** 3) / E3 - 1) < 5e-3
e_full, v_full = np.linalg.eigh(H_tl + V_tl)
full = e_full[0]
assert abs((E2 + E3) / full - 1) < 0.03

S2_tl = total_spin_squared(ops3)


def triplet_weight(lam):
    psi = np.linalg.eigh(H_tl + lam * V_tl)[1][:, 0]
    return np.real(np.vdot(psi, S2_tl @ psi)) / 2


weight_pt = g ** 2 / gap_x ** 2 + g ** 2 / gap_y ** 2
assert abs(triplet_weight(0.01) / 1e-4 / weight_pt - 1) < 5e-3

# inequivalent empty orbitals: quadratic; equivalent ones: linear splitting
ratio_tl = spread(H_tl, V_tl, 2e-3, 1, 3) / spread(H_tl, V_tl, 1e-3, 1, 3)
assert abs(ratio_tl - 4) < 0.1
H_deg = spin_free(gap_x, gap_x)
slope_deg = spread(H_deg, V_tl, 1e-3, 1, 6) / 1e-3
assert abs(slope_deg / (zeta * w_empty) - 1) < 1e-2
ground_slope = (ground(H_deg, V_tl, 1e-4) - ground(H_deg, V_tl, -1e-4)) / 2e-4
assert abs(ground_slope) < 1e-6

# free atom with one p electron, and the loss of bond energy
ls = 0.5 * sum(np.kron(ang_mom[k], sigma[k]) for k in range(3))
ls_eig = np.linalg.eigvalsh(ls)
atom = zeta * ls_eig[0]
assert abs(atom + zeta) < 1e-10
weakening = full - atom

# ---------- sizes of neglected effects ----------
H_hop = spin_free(gap_x, gap_y, exch)
full_hop = ground(H_hop, V_tl, 1.0) - ground(H_hop, V_tl, 0.0)
gap_lig = 6.0                       # rough gap from ligand bonding orbitals, eV
w_bond, w_anti = 1 - w_empty, 1 - w_pair
E2_lig = -zeta ** 2 / 2 * 2 * w_bond * (w_empty + w_anti) / gap_lig
zeta_lig = 0.02                     # rough oxygen 2p value, eV
amp = zeta_lig / zeta * np.sqrt((1 - w_pair) * (1 - w_empty) / (w_pair * w_empty))
lig_bound = 2 * amp + amp ** 2
zeta_5p, gap_5p = 15.0, 80.0        # rough inner-shell values, eV
unit = zeta * zeta_5p / gap_5p      # cross constant taken as geometric mean
sum_sq = np.sum(ls_eig ** 2)
n_6p = 2 * (w_pair + 2 * w_bond)
inner_mol = -unit * (sum_sq - n_6p * sum_sq / 6)
inner_atom = -unit * (sum_sq - ls_eig[0] ** 2)
kT = const.k * temp / const.e
log_pop = np.log10(9) - (e_full[1] - full) / kT / np.log(10)
kjmol = const.e * const.N_A / 1000

print("General model, energies in model units")
print(f"E2 from triplet sum: {E2_sum:.6f}")
print(f"E2 from energy curvature: {E2_curv:.6f}")
print(f"E2 orbital formula, independent electrons: {E2_orb:.6f}")
print(f"E2 filled spin-orbitals: {E2_fill:.6f}")
print(f"triplet splitting ratio, V doubled, imaginary h: {ratio_imag:.3f}")
print(f"same ratio, h with a real part: {ratio_mixed:.3f}")
print("Thallium(I) beta-diketonate model, rough inputs")
print(f"zeta 6p: {zeta:.2f} eV")
print(f"6p weight, lone pair: {w_pair:.2f}; empty orbitals: {w_empty:.2f}")
print(f"triplet energies x, y: {gap_x:.1f}, {gap_y:.1f} eV")
print(f"exchange integral: {exch:.1f} eV; temperature: {temp:.0f} K")
print("Results")
print(f"couplings of T_x, k=x,y,z: {np.round(table[0], 4)} eV")
print(f"couplings of T_y, k=x,y,z: {np.round(table[1], 4)} eV")
print(f"E2 from T_x: {1e3*E2_x:.2f} meV; from T_y: {1e3*E2_y:.2f} meV")
print(f"E2 total: {1e3*E2:.2f} meV = {kjmol*E2:.2f} kJ/mol")
print(f"E3: {1e3*E3:.2f} meV")
print(f"full diagonalization: {1e3*full:.2f} meV = {kjmol*full:.2f} kJ/mol")
print(f"triplet weight, leading order: {100*weight_pt:.3f} %")
print(f"triplet weight, full: {100*triplet_weight(1.0):.3f} %")
print(f"lowest three excitations, full: {np.round(e_full[1:4]-full, 3)} eV")
print(f"splitting ratio, V doubled, x and y inequivalent: {ratio_tl:.3f}")
print(f"linear splitting if x and y equivalent: {slope_deg:.4f} eV per unit V")
print(f"free Tl atom, first-order shift: {atom:.3f} eV")
print(f"bond weakening: {weakening:.3f} eV = {kjmol*weakening:.1f} kJ/mol")
print("Neglected effects")
print(f"lowering with pair correlation: {1e3*full_hop:.2f} meV")
print(f"ligand gap (rough): {gap_lig:.1f} eV")
print(f"E2 from ligand bonding orbitals: {1e3*E2_lig:.2f} meV")
print(f"ligand zeta (rough): {zeta_lig:.2f} eV")
print(f"ligand spin-orbit, bound on change of E2: {100*lig_bound:.1f} %")
print(f"T_x-T_y coupling: {zeta*w_empty/2:.3f} eV; gap: {gap_y-gap_x:.2f} eV")
print(f"zeta 5p (rough): {zeta_5p:.0f} eV; 5p-6p gap (rough): {gap_5p:.0f} eV")
print(f"5p-6p channel, molecule: {inner_mol:.3f} eV; atom: {inner_atom:.3f} eV")
print(f"its change of bond weakening: {inner_mol-inner_atom:.3f} eV")
print(f"kT: {1e3*kT:.1f} meV")
print(f"log10 of triplet population, upper estimate: {log_pop:.1f}")
print("tests ok")
```

Running it gives:

```
General model, energies in model units
E2 from triplet sum: -0.075422
E2 from energy curvature: -0.075422
E2 orbital formula, independent electrons: -0.075544
E2 filled spin-orbitals: -0.075544
triplet splitting ratio, V doubled, imaginary h: 4.000
same ratio, h with a real part: 2.000
Thallium(I) beta-diketonate model, rough inputs
zeta 6p: 0.65 eV
6p weight, lone pair: 0.15; empty orbitals: 0.95
triplet energies x, y: 4.0, 4.6 eV
exchange integral: 0.4 eV; temperature: 400 K
Results
couplings of T_x, k=x,y,z: [0.     0.1735 0.    ] eV
couplings of T_y, k=x,y,z: [0.1735 0.     0.    ] eV
E2 from T_x: -7.53 meV; from T_y: -6.54 meV
E2 total: -14.07 meV = -1.36 kJ/mol
E3: -1.01 meV
full diagonalization: -15.13 meV = -1.46 kJ/mol
triplet weight, leading order: 0.330 %
triplet weight, full: 0.380 %
lowest three excitations, full: [3.884 3.886 3.948] eV
splitting ratio, V doubled, x and y inequivalent: 4.000
linear splitting if x and y equivalent: 0.6175 eV per unit V
free Tl atom, first-order shift: -0.650 eV
bond weakening: 0.635 eV = 61.3 kJ/mol
Neglected effects
lowering with pair correlation: -13.81 meV
ligand gap (rough): 6.0 eV
E2 from ligand bonding orbitals: -6.34 meV
ligand zeta (rough): 0.02 eV
ligand spin-orbit, bound on change of E2: 3.4 %
T_x-T_y coupling: 0.309 eV; gap: 0.60 eV
zeta 5p (rough): 15 eV; 5p-6p gap (rough): 80 eV
5p-6p channel, molecule: -0.335 eV; atom: -0.244 eV
its change of bond weakening: -0.091 eV
kT: 34.5 meV
log10 of triplet population, upper estimate: -48.0
tests ok
```
